# A closed MOS capacitance loop does not prove a trap-free interface

Sweep the gate of an MOS capacitor up and then down at the signed rates \(+R\) and \(-R\), and compare the gate voltages at which the same surface potential \(\psi\) is reached. If the traps have had time to forget the turning point, and if the response is smooth in the rate \(r\), then

\[
V(\psi,r)=V_0(\psi)+r\,V_1(\psi)+O(r^2).
\]

The loop width is the part that is odd under reversal of the sweep:

\[
V_{\rm down}-V_{\rm up}=V(\psi,-R)-V(\psi,R)=-2R\,V_1(\psi)+O(R^3).
\]

Since \(R\) is in volts per second, \(V_1\) is a time. If the traps supply the only slow process, the loop width must therefore be \(R\) times a trap delay times a dimensionless number. The static part \(V_0\) is even under reversal and needs no delay: a trap charge per area divided by the oxide capacitance per area is already a voltage. A large trap charge with a short delay can thus change the shape of the curve strongly and leave almost no loop.

## The counter-example

Take p-type silicon with \(N_A=10^{16}\ \mathrm{cm^{-3}}\) under 10 nm of SiO₂, at 300 K. The interface carries \(D=10^{12}\) traps per cm² and eV, uniform in energy. The gate is ramped at 0.1 V/s, and a small 1 MHz signal measures the capacitance.

The problem is one-dimensional. \(\psi\) is positive when holes are depleted, and the sweep turns at \(\psi=0.30\) V. There the ratio of electron to hole density at the surface is 0.012, so electrons are neglected as charge. They are also neglected as partners of the traps, which assumes that the capture coefficient for electrons is not much larger than that for holes; otherwise electrons would shorten the trap delay and narrow the loop further. If the surface electrons stay in equilibrium, equal capture coefficients shorten the mean delay by about 2% at \(\psi=0.28\) V and 7% at the turn, and a tenfold larger electron coefficient by 12% and 30%. The shifts are smaller if electrons are not resupplied. The loop widths below are those of the hole-only model. Mobile ions are absent. \(V\) is measured from flat band, and the trap charge present at flat band is absorbed in this zero. It then does not matter whether a trap is a donor or an acceptor, because filling either with an electron changes its charge by \(-q\).

**Silicon charge.** Let \(\phi\) be the potential in the silicon, \(\varepsilon_s\) its permittivity, and \(\phi_t=k_BT/q=25.85\) mV. Holes obey \(p=N_Ae^{-\phi/\phi_t}\), so Poisson's equation is

\[
\phi''=\frac{qN_A}{\varepsilon_s}\left(1-e^{-\phi/\phi_t}\right).
\]

Multiply by \(2\phi'\) and integrate from the neutral bulk, where \(\phi=\phi'=0\), to the surface. With \(u=\psi/\phi_t\),

\[
(\phi'_{\rm surface})^2=\frac{2qN_A\phi_t}{\varepsilon_s}\left(e^{-u}+u-1\right).
\]

Gauss's law gives the magnitude of the negative silicon charge, \(|Q_s|=\varepsilon_s|\phi'_{\rm surface}|\):

\[
|Q_s|=\sqrt{2\varepsilon_sqN_A\phi_t\,(e^{-u}+u-1)} .
\]

Differentiating \(|Q_s|^2\) with respect to \(\psi\) gives \(2|Q_s|C_s=2\varepsilon_sqN_A(1-e^{-u})\), hence

\[
C_s=\frac{d|Q_s|}{d\psi}=\frac{\varepsilon_sqN_A(1-e^{-u})}{|Q_s|}.
\]

**Gate voltage.** The gate charge balances the silicon charge and the trap charge \(Q_{it}\). The voltage across the oxide is the gate charge divided by \(C_{ox}\), so

\[
V=\psi+\frac{|Q_s|-Q_{it}}{C_{ox}}. \tag{1}
\]

**Traps that follow the ramp.** Let \(\varepsilon\), in volts, be the trap energy above the bulk Fermi level at flat band, divided by \(q\). Bending the bands by \(\psi\) lowers the level by \(\psi\), so its equilibrium occupancy is

\[
f_0=\frac{1}{1+e^{(\varepsilon-\psi)/\phi_t}},\qquad
\frac{\partial f_0}{\partial\psi}=\frac{f_0(1-f_0)}{\phi_t}=-\frac{\partial f_0}{\partial\varepsilon}. \tag{2}
\]

With \(D\) counted per volt of \(\varepsilon\), which is numerically the same as per eV,

\[
\frac{dQ_{it}}{d\psi}=-qD\int\frac{\partial f_0}{\partial\psi}\,d\varepsilon
=-qD\int_0^1df_0=-qD .
\]

The limits 0 and 1 require that the deepest levels stay full and the highest stay empty. At flat band the empty fraction at the valence-band edge is \(N_A/N_v=3.7\times10^{-4}\), with \(N_v\) the effective density of states, so the error is small. Since \(Q_{it}=0\) at \(\psi=0\),

\[
Q_{it}=-C_{it}\psi,\qquad C_{it}=qD=0.1602\ \mathrm{\mu F/cm^2}. \tag{3}
\]

**Capacitance.** Suppose first that the traps cannot follow the test signal. A small change \(\delta\psi\) then changes the gate charge by \(C_s\delta\psi\) and, by (1), the gate voltage by \((1+C_s/C_{ox})\delta\psi\). The ratio is

\[
C_{HF}=\frac{C_{ox}C_s}{C_{ox}+C_s}. \tag{4}
\]

The traps do not appear, so \(C_{HF}\) depends on \(\psi\) alone. It also labels \(\psi\) uniquely. From the expressions above, \(dC_s/du<0\) is equivalent to

\[
2e^{-u}(e^{-u}+u-1)<(1-e^{-u})^2 .
\]

Expanding both sides and cancelling common terms leaves \(e^{-2u}+2ue^{-u}<1\). Multiplication by \(e^u\) turns this into \(u<\sinh u\), which holds for every \(u>0\). Equal capacitance therefore means equal surface potential.

**Numbers.** Here \(C_{ox}=0.3453\ \mathrm{\mu F/cm^2}\). At \(\psi=0.28\) V, \(C_s=0.0571\ \mathrm{\mu F/cm^2}\), and (4) gives

\[
C_{HF}=\frac{0.3453\times0.0571}{0.4024}=0.0490\ \mathrm{\mu F/cm^2}.
\]

At \(\psi=0.15\) V the value is 0.0659. Without traps these two capacitances are reached at 0.3641 V and 0.2088 V, a span of 155 mV. By (1) and (3), the traps add

\[
\frac{C_{it}\,\Delta\psi}{C_{ox}}=\frac{0.1602\times0.13}{0.3453}\ \mathrm V=60.3\ \mathrm{mV}. \tag{5}
\]

The same part of the curve is stretched by 39% of its trap-free span.

For the return path, the occupancies were not assumed to be in equilibrium. Their rate equations, given below, were integrated through both ramps for a hole capture cross-section \(\sigma=10^{-16}\ \mathrm{cm^2}\) and a thermal speed \(v=10^7\) cm/s. The results were:

| \(\psi\) (V) | \(V\), no traps (V) | \(V_{\rm up}\) (V) | \(V_{\rm down}-V_{\rm up}\) (mV) |
|---|---|---|---|
| 0.15 | 0.2088 | 0.2784 | 0.0009 |
| 0.20 | 0.2696 | 0.3624 | 0.006 |
| 0.28 | 0.3641 | 0.4939 | 0.144 |

The up sweep shows an extra span of 60.2 mV, and the return shift in the window is at most about 0.14 mV at the listed points. An experimenter who reads the closed loop as a clean interface overlooks \(10^{12}\) traps per cm² and eV.

## The correct statement

Consider interface traps that exchange holes with the silicon, in depletion and without mobile ions.

1. If each trap is in equilibrium with the instantaneous surface potential, the up and down curves coincide for any trap density \(D(\varepsilon)\). The traps stretch the curve according to
\[
\frac{dV}{d\psi}=1+\frac{C_s+C_{it}}{C_{ox}} .
\]

2. If the traps lag slightly, the loop width at equal \(\psi\) is, to first order in \(R\),
\[
V_{\rm down}-V_{\rm up}=2R\,\tau_{\rm eff}\,\frac{C_{it}}{C_{ox}+C_s+C_{it}}<2R\,\tau_{\rm eff}, \tag{6}
\]
where \(\tau_{\rm eff}\) is a mean trap delay. For uniform \(D\) it is \(1/(2\sigma v p_s)\), with \(p_s\) the surface hole density.

A closed loop can therefore mean that there are few traps, or that their delays are short on the scale of the ramp, or, as shown further on, that their delays are extremely long. The loop also stays nearly closed if the trap levels lie so far from the swept range that their occupancy hardly changes. By itself a closed loop does not tell these cases apart, so it sets no limit on the number of traps.

## Proof

**Part 1.** In equilibrium \(f_0\) is a function of \(\varepsilon\) and \(\psi\), with no reference to the direction of the sweep. Hence \(Q_{it}\) is a function of \(\psi\), and so is \(V\) by (1). Define

\[
C_{it}(\psi)=-\frac{dQ_{it}}{d\psi}=q\int D(\varepsilon)\,\frac{\partial f_0}{\partial\psi}\,d\varepsilon ,
\]

which is not negative, because (2) makes the integrand non-negative. Differentiating (1) gives the stated slope. The slope is positive, so each \(V\) belongs to one \(\psi\), and through (4) to one capacitance. Both sweeps trace the same curve.

**Part 2.** A filled trap loses its electron by capturing a hole, at the rate \(cp_s\) with \(c=\sigma v\). An empty trap becomes filled by emitting a hole, at a rate written \(cp_1\):

\[
\frac{df}{dt}=cp_1(1-f)-cp_sf .
\]

In equilibrium the two terms cancel, so \(f_0=p_1/(p_1+p_s)\). Comparison with (2), using \(p_s=N_Ae^{-\psi/\phi_t}\), fixes \(p_1=N_Ae^{-\varepsilon/\phi_t}\). Collecting the terms in \(f\) gives

\[
\frac{df}{dt}=-\frac{f-f_0}{\tau},\qquad
\tau=\frac{1}{c(p_s+p_1)}=\frac{1-f_0}{cp_s}, \tag{7}
\]

where the last form uses \(1-f_0=p_s/(p_s+p_1)\).

Equation (7) can be rearranged to \(f=f_0-\tau\,df/dt\). For a small lag, \(df/dt\) may be replaced by \(df_0/dt\), with an error of second order in the rate:

\[
f\simeq f_0-\tau\,\frac{\partial f_0}{\partial\psi}\,\dot\psi .
\]

On the up sweep the traps hold too few electrons. Their charge is less negative than in equilibrium by

\[
\delta Q_{it}=q\dot\psi\int D\,\tau\,\frac{\partial f_0}{\partial\psi}\,d\varepsilon\equiv C_{it}\,\tau_{\rm eff}\,\dot\psi .
\]

This defines \(\tau_{\rm eff}\) as the average of \(\tau\) with weight \(D\,\partial f_0/\partial\psi\). For uniform \(D\), (7) gives

\[
\tau_{\rm eff}=\frac{1}{cp_s}\int_0^1(1-f_0)\,df_0=\frac{1}{2cp_s}. \tag{8}
\]

For any other distribution with the same \(c\), (7) shows \(\tau<1/(cp_s)\), so \(\tau_{\rm eff}\) is below \(1/(cp_s)\) as well.

By (1), the lag changes the gate voltage at given \(\psi\) by \(-C_{it}\tau_{\rm eff}\dot\psi/C_{ox}\). This is negative on the up sweep and positive on the down sweep, so

\[
V_{\rm down}-V_{\rm up}=\frac{2C_{it}\,\tau_{\rm eff}\,|\dot\psi|}{C_{ox}} .
\]

To leading order the speed of the surface potential follows from the static slope:

\[
|\dot\psi|=\frac{R}{dV/d\psi}=\frac{R\,C_{ox}}{C_{ox}+C_s+C_{it}} .
\]

Inserting it cancels \(C_{ox}\) and gives (6). The inequality holds because the capacitance fraction is below one.

The bound on the loop width has a simple meaning. More traps carry more lagging charge, but they also slow the motion of \(\psi\) for a given gate ramp. The stretch-out grows in proportion to \(D\), while the loop width at fixed \(\tau_{\rm eff}\) saturates.

## Reading the numbers

At \(\psi=0.28\) V the surface hole density is \(1.98\times10^{11}\ \mathrm{cm^{-3}}\), and \(c=10^{-9}\ \mathrm{cm^3/s}\). Thus \(cp_s=198\ \mathrm{s^{-1}}\) and \(\tau_{\rm eff}=1/(2\times198\ \mathrm{s^{-1}})=2.53\) ms. Equation (6) gives

\[
2\times0.1\ \mathrm{\frac Vs}\times2.53\ \mathrm{ms}\times\frac{0.1602}{0.5626}=0.144\ \mathrm{mV},
\]

in agreement with the integrated rate equations.

Two conditions stand behind this agreement. First, \(\psi\) must move by much less than \(\phi_t\) during the longest relaxation time, \(1/(cp_s)=5.1\) ms. It moves by \(0.1\times5.1\times0.3453/0.5626=0.31\) mV, against 25.85 mV. Second, the turn must be forgotten. The return from 0.30 to 0.28 V takes about \(0.02\times(0.5626/0.3453)/0.1=0.33\) s. Even at 0.30 V the relaxation time is only \(e^{0.02/0.02585}=2.2\) times longer than at 0.28 V, about 11 ms.

With ten times as many traps and everything else fixed, the extra span rises from 60 to 603 mV. The loop at 0.28 V rises only from 0.144 to 0.404 mV and stays below the bound of 0.506 mV. With the original density and a ramp of 1 V/s, the loop at 0.25 V grows from 0.045 to 0.449 mV, the tenfold increase expected from (6).

## When the traps no longer follow

Equation (6) must not be extended to long delays. In the opposite limit the occupancies keep their initial values throughout the sweep. Then \(Q_{it}\) is constant, and (1) gives the trap-free curve with a rigid shift. Here the sweep starts in equilibrium at \(\psi=0.05\) V, so the shift is \(0.1602\times0.05/0.3453\ \mathrm V=23\) mV. There is neither loop nor stretch-out.

Very small effective cross-sections can roughly represent traps just inside the oxide, which holes reach by tunnelling. This leaves out that charge deeper in the oxide has less effect on the gate voltage, and that the oxide field shifts the trap levels. At fixed density, ramp and temperature, the integration gives:

| Case | Largest loop (mV) | Extra span (mV) |
|---|---|---|
| \(\sigma=10^{-16}\ \mathrm{cm^2}\) | 0.144 | 60.2 |
| \(\sigma=10^{-20}\ \mathrm{cm^2}\) | 16.7 | 28.1 |
| \(\sigma=10^{-28}\ \mathrm{cm^2}\) | 0.001 | 0.00 |

The largest loop is taken over \(\psi=0.10\), 0.15, 0.20, 0.25 and 0.28 V, and the extra span belongs to the up sweep. Away from these points the loop peaks somewhat higher, at 0.29 mV just below the turn in the first case and at 17.7 mV near 0.18 V in the second. For cross-sections from \(10^{-18}\) to \(10^{-22}\ \mathrm{cm^2}\) the peak lies between about 7 and 21 mV. The loop is large for the intermediate case and nearly vanishes at both ends. The same number of traps is present in all three.

Cooling moves the first case towards the second. At 200 K, with \(\sigma\) held fixed and \(v\propto\sqrt T\), the largest loop at the listed points is 6.8 mV (8.0 mV at its peak near 0.26 V) and the extra span is 53 mV. The reason is the factor \(e^{-\psi/\phi_t}\) in \(p_s\). At \(\psi=0.28\) V it falls by \(e^{-5.42}\), about 225 times. Together with the lower thermal speed, this makes the relaxation time about 275 times longer, 1.4 s. The lag is then no longer small near the turn, and (6) does not apply there. A loop that opens on cooling, or in a faster sweep, can thus reveal traps that a slow sweep at room temperature conceals. For the reference traps at 300 K the loop peaks at about 2 mV at 1 V/s and about 7 mV at 10 V/s.

## What the stretch-out can and cannot show

**The test signal.** Equation (4) assumes that the traps ignore the 1 MHz signal. For a small oscillation at angular frequency \(\omega\) about equilibrium, (7) gives \((1+j\omega\tau)\,\delta f=(\partial f_0/\partial\psi)\,\delta\psi\). The change of \(\tau\) itself drops out, because it multiplies \(f-f_0=0\). With \(\tau_p=1/(cp_s)\) and uniform \(D\),

\[
C_{it}(\omega)=C_{it}\int_0^1\frac{df_0}{1+j\omega\tau_p(1-f_0)}
=C_{it}\,\frac{\ln(1+j\omega\tau_p)}{j\omega\tau_p}.
\]

This tends to \(C_{it}\) for \(\omega\tau_p\ll1\) and to zero for \(\omega\tau_p\gg1\). At \(\psi=0.05\) V, \(\omega\tau_p\) is 4.35. The real part, \(C_{it}\arctan(\omega\tau_p)/(\omega\tau_p)\), is then still 31% of \(C_{it}\), which is why the comparison begins at 0.15 V, where \(\omega\tau_p=208\). Even there the remainder matters. If \(C_s+C_{it}(\omega)\) replaces \(C_s\) in (4) and the real part is taken as the measured capacitance, the apparent extra span is 54.5 mV, 10% below (5). This error grows quickly with the cross-section: for \(\sigma=10^{-15}\ \mathrm{cm^2}\) the apparent extra span is only 27 mV, and for \(10^{-14}\ \mathrm{cm^2}\) it is negative, so 1 MHz is then not a high frequency in this window. With the traps in equilibrium with the ramp, this capacitance too is a function of \(\psi\) alone, so it opens no loop of its own.

**The reference curve.** Stretch-out must be judged against a trap-free curve, and that curve needs the doping. A trap-free capacitor doped 10% more heavily than assumed takes 15 mV more between the same two capacitances. This is a quarter of the trap signal and would be read as \(2.5\times10^{11}\) traps per cm² and eV. Stretch-out is therefore no proof of traps by itself.

**Two capacitances.** The doping can be eliminated. In a ramp that the traps follow, they add to the silicon capacitance:

\[
C_{LF}=\frac{C_{ox}(C_s+C_{it})}{C_{ox}+C_s+C_{it}},\qquad
\frac1{C_{LF}}-\frac1{C_{ox}}=\frac1{C_s+C_{it}} .
\]

Equation (4) gives \(1/C_{HF}-1/C_{ox}=1/C_s\). Subtracting the inverses at the same gate voltage,

\[
C_{it}=\left(\frac1{C_{LF}}-\frac1{C_{ox}}\right)^{-1}-\left(\frac1{C_{HF}}-\frac1{C_{ox}}\right)^{-1}.
\]

At \(\psi=0.20\) V, \(C_{LF}=0.1378\) and \(C_{HF}=0.0575\ \mathrm{\mu F/cm^2}\). The two terms are 0.229 and 0.069, and their difference, 0.160 \(\mathrm{\mu F/cm^2}\), returns \(D=1.0\times10^{12}\ \mathrm{cm^{-2}\,eV^{-1}}\). This uses the ideal \(C_{HF}\) of (4). Traps that stay frozen during the ramp remain invisible to this method as well, and traps that follow it only partly are counted wrongly.

## Beside a real capacitor

The chosen density is roughly that of a poorly passivated Si/SiO₂ interface. A well-passivated one may have about a hundred times fewer traps, and (5) then gives 0.6 mV, far less than the doping error above. Real cross-sections vary with energy and between defects. In the small-lag regime, one ten times smaller makes the loop ten times wider and leaves the static stretch-out unchanged. One ten times larger narrows the loop, but the traps then partly follow the 1 MHz signal and the apparent stretch-out is less than half of (5). The assumption of a single fast kind of trap fails when the oxide near the interface also contains traps. The 17 mV loop above shows the rough size of that effect for this sweep if all the traps had \(\sigma=10^{-20}\ \mathrm{cm^2}\); with the turn at 0.35 V it would be about 21 mV.

Other neglected effects are small for the reference density. A bulk estimate leaves about 0.8% of the acceptors neutral at 300 K and less than 4% at 200 K. If every trap in the gap were charged, the oxide field would be about 0.6 MV/cm, against a breakdown field of roughly 10 MV/cm. The tunnelling probability through the full oxide, roughly estimated, is below \(10^{-40}\). The remaining values are listed in the numerical output.

## Calculated quantities

```
Oxide thickness 10 nm; doping 1.0e+16 cm^-3
Trap density 1.0e+12 cm^-2 eV^-1; cross-section 1.0e-16 cm^2
Thermal speed 1.0e+07 cm/s; ramp 0.1 V/s; T 300 K
Thermal voltage 25.85 mV; test frequency 1 MHz
Cox 0.3453 uF/cm^2; Cit 0.1602 uF/cm^2
Sweep: psi start 0.05, turn 0.3, end 0.08 V
psi (V) | C_HF (uF/cm^2) | V ideal, V up (V) | V down - V up (mV)
0.10 | 0.0795 | 0.1456, 0.1920 | 0.0001
0.15 | 0.0659 | 0.2088, 0.2784 | 0.0009
0.20 | 0.0575 | 0.2696, 0.3624 | 0.0064
0.25 | 0.0517 | 0.3290, 0.4450 | 0.0448
0.28 | 0.0490 | 0.3641, 0.4939 | 0.1439
Window for stretch-out: psi 0.15 to 0.28 V
Ideal voltage span 155.31 mV
Extra span, simulated 60.24 mV
Extra span, formula 60.32 mV
At psi 0.28 V: Cs 0.0571 uF/cm^2
  surface holes 1.978e+11 cm^-3
  tau_eff 2.528 ms; bound 0.506 mV
  loop: simulated 0.1439, formula 0.1440 mV
Ten times D: extra span 602.9 mV, loop at 0.28 V 0.4040 mV
Ramp 1 V/s, psi 0.25 V: loop 0.449 mV, formula 0.448 mV
Largest loop over the listed psi, and extra span on the up sweep:
  reference: 0.144 mV, 60.24 mV
  slow, sigma 1e-20 cm^2: 16.711 mV, 28.10 mV
  frozen, sigma 1e-28 cm^2: 0.001 mV, 0.00 mV
  reference traps at 200 K: 6.784 mV, 53.07 mV
Quasi-static C at psi 0.20 V: 0.1378 uF/cm^2
D from the two capacitances 9.997e+11 cm^-2 eV^-1
omega*tau_p at psi 0.05, 0.15 V: 4.35, 208.0
Extra span with 1 MHz trap response 54.51 mV
False extra span from +10% doping 15.10 mV
Electron/hole density ratio at turn 0.0120
Neutral acceptors, bulk estimate: 300 K 0.84 %, 200 K 3.70 %
Degeneracy measure NA/Nv at 300 K 3.70e-04
Oxide field estimate, all gap traps charged 0.607 MV/cm
log10 of oxide tunnelling probability -47.1
```
